# Ballistic Debye phonons between black walls: flux and interior temperature: verification in Python

```python
"""
Result under test: ballistic Debye phonons between black walls at T1 and T2 obey
    q = sigma*(T1^4 - T2^4),  sigma = pi^2 kB^4/(120 hbar^3) * sum_j 1/v_j^2,
and the interior equivalent temperature obeys Teq^4 = (T1^4 + T2^4)/2,
provided T1 and T2 are far below the Debye cutoff temperatures.
q: heat flux; v_j: sound speed of branch j; Teq: temperature of an equilibrium
phonon gas with the same energy density. SI units inside, converted for printing.
Material data for AlN and its contacts are rough typical values.
"""
import numpy as np
from scipy.constants import hbar, k as kB, N_A, pi, atomic_mass
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn

# ---------------- inputs ----------------
T1, T2 = 10.0, 4.0                  # wall temperatures, K
thickness = 500e-9                  # m
v_long, v_trans = 11000.0, 6000.0   # m/s
speeds = np.array([v_long, v_trans, v_trans])
density = 3260.0                    # kg/m^3
molar_mass = 40.99e-3               # kg/mol of AlN
cells = density * N_A / (2 * molar_mass)    # wurtzite cell: two AlN units
k_debye = (6 * pi**2 * cells) ** (1 / 3)
theta = hbar * speeds * k_debye / kB        # cutoff temperature of each branch

# ---------------- derived formulas ----------------
sigma = pi**2 * kB**4 / (120 * hbar**3) * np.sum(speeds**-2)
q_ideal = sigma * (T1**4 - T2**4)
T_eq = ((T1**4 + T2**4) / 2) ** 0.25


# ---------------- coefficient from an explicit sum over modes of a box ----------------
def one_way_mode_sum(step):
    """One-way flux at T1; step is the mode spacing of hbar*v*k/(kB*T1)."""
    count = int(round(24 / step))
    m = np.arange(count + 1) * step
    weight = np.where(m > 0, 2.0, 1.0)      # modes with +k and -k in the plane
    mz = np.arange(1, count + 1) * step
    r = np.sqrt(m[:, None, None]**2 + m[None, :, None]**2 + mz[None, None, :]**2)
    # energy times direction cosine times occupation, summed over modes
    total = np.einsum("i,j,k,ijk->", weight, weight, mz, 1 / np.expm1(r), optimize=True)
    return sum(kB * T1 * v * (step * kB * T1 / (2 * pi * hbar * v))**3 * total
               for v in speeds)


one_way_formula = sigma * T1**4
ratio_coarse = one_way_mode_sum(0.30) / one_way_formula
ratio_fine = one_way_mode_sum(0.15) / one_way_formula
# the kink at k_z = 0 leaves an error of second order in the mode spacing
assert abs(ratio_fine - 1) < 2e-3
assert abs(ratio_coarse - 1) > 3 * abs(ratio_fine - 1)


# ---------------- full Debye integrals with cutoff ----------------
def branch_energy(T):
    """Energy density of each branch at temperature T, cutoff included."""
    result = []
    for v, th in zip(speeds, theta):
        integral = quad(lambda x: x**3 / np.expm1(x), 0, min(th / T, 100.0))[0]
        result.append((kB * T)**4 / (2 * pi**2 * hbar**3 * v**3) * integral)
    return np.array(result)


def debye_flux(T):
    return np.sum(speeds * branch_energy(T)) / 4


def interior_temperature(Ta, Tb):
    target = (branch_energy(Ta).sum() + branch_energy(Tb).sum()) / 2
    return brentq(lambda T: branch_energy(T).sum() / target - 1, Tb, Ta)


assert abs((debye_flux(T1) - debye_flux(T2)) / q_ideal - 1) < 1e-6
assert abs(interior_temperature(T1, T2) - T_eq) < 1e-5
flux_ratio_300 = debye_flux(300.0) / (sigma * 300.0**4)
T_warm_full = interior_temperature(300.0, 100.0)
T_warm_quartic = ((300.0**4 + 100.0**4) / 2) ** 0.25
assert flux_ratio_300 < 0.5 and T_warm_full < T_warm_quartic - 5

# ---------------- free flight simulation: snapshot of the slab ----------------
rng = np.random.default_rng(7)
n_particles, window, n_bins = 3_000_000, 100.0, 4   # slab width and speed set to 1
stored = np.zeros(n_bins)
for T_wall, from_left in ((T1, True), (T2, False)):
    cosine = np.sqrt(rng.random(n_particles))       # black (cosine-law) emission
    distance = cosine * window * rng.random(n_particles)
    inside = distance[distance < 1]
    place = inside if from_left else 1 - inside
    counts = np.histogram(place, bins=n_bins, range=(0, 1))[0]
    stored += counts * n_bins * T_wall**4 * window / n_particles
T_bins = (stored / 4) ** 0.25       # equilibrium density is 4*flux/speed
# tolerance: counting noise and grazing phonons older than the window
assert np.max(np.abs(T_bins / T_eq - 1)) < 0.01


# ---------------- elastic waves: branch sum and anisotropy ----------------
def elastic_sigma(C11, C33, C44, C66, C13):
    """Flux constant along the c axis from the elastic wave equation."""
    c, w = np.polynomial.legendre.leggauss(400)
    s = np.sqrt(1 - c**2)
    G = np.zeros((400, 3, 3))
    D = np.zeros((400, 3, 3))       # derivative of G with respect to k_z
    G[:, 0, 0] = C11 * s**2 + C44 * c**2
    G[:, 1, 1] = C66 * s**2 + C44 * c**2
    G[:, 2, 2] = C44 * s**2 + C33 * c**2
    G[:, 0, 2] = G[:, 2, 0] = (C13 + C44) * s * c
    D[:, 0, 0] = D[:, 1, 1] = 2 * C44 * c
    D[:, 2, 2] = 2 * C33 * c
    D[:, 0, 2] = D[:, 2, 0] = (C13 + C44) * s
    val, vec = np.linalg.eigh(G)
    phase = np.sqrt(val / density)
    group_z = np.einsum("nij,nik,nkj->nj", vec, D, vec) / (2 * density * phase)
    angular = 2 * pi * np.sum(w[:, None] * np.maximum(group_z, 0) / phase**3)
    planck = quad(lambda x: x**3 / np.expm1(x), 0, 100)[0]
    return kB**4 / hbar**3 * planck * angular / (2 * pi)**3


Cl, Ct = density * v_long**2, density * v_trans**2
assert abs(elastic_sigma(Cl, Cl, Ct, Ct, Cl - 2 * Ct) / sigma - 1) < 1e-3
sigma_aniso = elastic_sigma(400e9, 390e9, 120e9, 130e9, 105e9)

# ---------------- lattice dispersion, sine-shaped transverse branch at T1 ----------------
a = theta[1] / T1


def sine_integrand(y):
    x = 2 * a / pi * np.sin(pi * y / 2)
    return (a * y)**2 * x / np.expm1(x) * a * np.cos(pi * y / 2)


dispersion_ratio = quad(sine_integrand, 0, 1, limit=300, points=[0.1, 0.3])[0] / (pi**4 / 15)


# ---------------- slab with isotropic scattering ----------------
def gray_slab(depth, n=240):
    """Flux relative to the ballistic one, and energy profile between 1 and 0.
    Energy is balanced over each cell, with a constant value inside a cell."""
    h = depth / n
    e3 = expn(3, h * np.arange(n + 1))
    gap = np.abs(np.arange(n)[:, None] - np.arange(n)[None, :])
    exchange = np.empty(n)
    exchange[0] = 2 * h - 1 + 2 * e3[1]
    exchange[1:] = e3[:-2] - 2 * e3[1:-1] + e3[2:]
    from_wall = e3[:-1] - e3[1:]
    profile = np.linalg.solve(h * np.eye(n) - exchange[gap] / 2, from_wall / 2)
    return 1 - 2 * np.sum(profile * from_wall), profile


thin_flux, thin_profile = gray_slab(0.01)
assert abs((1 - thin_flux) / 0.01 - 1) < 0.05
assert np.max(np.abs(thin_profile - 0.5)) < 0.03
slope = (1 / gray_slab(12.0)[0] - 1 / gray_slab(10.0)[0]) / 2
assert abs(slope / 0.75 - 1) < 0.01     # diffusive limit of the same solver


def mean_power(p):
    """Energy-weighted mean of omega^p at the hot wall temperature."""
    top = quad(lambda x: x**(3 + p) / np.expm1(x), 0, 100)[0]
    return top / (pi**4 / 15) * (kB * T1 / hbar)**p


atoms = 4 * cells
mean_mass = density / atoms
vacancies = 3e24                        # Al vacancies per m^3
dislocations = 1e14                     # per m^2
burgers = 0.31e-9                       # m
strength = vacancies / atoms * (26.98 * atomic_mass / mean_mass + 2)**2
rate_vacancy = strength * mean_power(4) / (atoms * 4 * pi * v_trans**3)
rate_dislocation = dislocations * burgers**2 * mean_power(1)
# phonon-phonon rate without the freezing-out factor of umklapp: an overestimate of it
rate_phonon = hbar * mean_power(2) * T1 / (mean_mass * v_trans**2 * theta[1])
path = v_trans / (rate_vacancy + rate_dislocation + rate_phonon)
scatter_ratio = gray_slab(thickness / path)[0]

# ---------------- partly reflecting metal contacts (diffuse mismatch) ----------------
metal_speeds = np.array([6000.0, 3000.0, 3000.0])
metal_sum = np.sum(metal_speeds**-2)
absorptivity = metal_sum / (metal_sum + np.sum(speeds**-2))
right, left = 0.0, 0.0
for _ in range(200):                    # follow the repeated reflections
    right, left = (absorptivity * T1**4 + (1 - absorptivity) * left,
                   absorptivity * T2**4 + (1 - absorptivity) * right)
mismatch_ratio = 1 / (2 / absorptivity - 1)
assert abs((right - left) / (T1**4 - T2**4) - mismatch_ratio) < 1e-10
assert abs(((right + left) / 2)**0.25 - T_eq) < 1e-10

# ---------------- electrons and phonons of the contacts out of balance ----------------
coupling, metal_thickness = 1e9, 1e-6   # W/(m^3 K^5), m


def contact_phonons(q):
    shift = q / (coupling * metal_thickness)
    return (T1**5 - shift)**0.2, (T2**5 + shift)**0.2


def imbalance(q):
    hot, cold = contact_phonons(q)
    return sigma * (hot**4 - cold**4) - q


q_contact = brentq(imbalance, 0, q_ideal)
hot_ph, cold_ph = contact_phonons(q_contact)

wavelength = 2 * pi * v_long / (mean_power(1) * T2 / T1)

# ---------------- output ----------------
print(f"Hot wall T1 = {T1:.1f} K")
print(f"Cold wall T2 = {T2:.1f} K")
print(f"Film thickness = {thickness*1e9:.0f} nm")
print(f"Longitudinal speed (rough) = {v_long:.0f} m/s")
print(f"Transverse speed (rough) = {v_trans:.0f} m/s")
print(f"Mass density (rough) = {density/1000:.2f} g/cm3")
print(f"Cutoff temperature, longitudinal = {theta[0]:.0f} K")
print(f"Cutoff temperature, transverse = {theta[1]:.0f} K")
print(f"Sum of 1/v^2 = {np.sum(speeds**-2):.4e} s2/m2")
print(f"Flux constant sigma = {sigma*1e-4:.5f} W/(cm2 K4)")
print(f"One-way flux from hot wall = {sigma*T1**4*1e-4:.2f} W/cm2")
print(f"One-way flux from cold wall = {sigma*T2**4*1e-4:.2f} W/cm2")
print(f"Net flux q = {q_ideal*1e-4:.1f} W/cm2")
print(f"Net flux q, converted = {q_ideal*1e-6:.3f} uW/um2")
print(f"Interior temperature Teq = {T_eq:.3f} K")
print(f"Plain mean of wall temperatures = {(T1+T2)/2:.1f} K")
print(f"Jump at hot wall = {T1-T_eq:.3f} K")
print(f"Jump at cold wall = {T_eq-T2:.3f} K")
print(f"Apparent conductivity qL/(T1-T2) = {q_ideal*thickness/(T1-T2):.4f} W/(m K)")
print(f"Mode sum / formula, spacing 0.30 = {ratio_coarse:.5f}")
print(f"Mode sum / formula, spacing 0.15 = {ratio_fine:.5f}")
print("Simulated Teq in four layers = " + ", ".join(f"{t:.2f}" for t in T_bins) + " K")
print(f"Full Debye flux / T^4 law at 300 K = {flux_ratio_300:.3f}")
print(f"Walls 300 and 100 K: full Debye Teq = {T_warm_full:.1f} K")
print(f"Walls 300 and 100 K: quartic mean = {T_warm_quartic:.1f} K")
print("Neglected effects, rough sizes:")
print(f"Metal contact speeds = {metal_speeds[0]:.0f}, {metal_speeds[1]:.0f} m/s")
print(f"Contact absorptivity = {absorptivity:.3f}")
print(f"Flux ratio, reflecting contacts = {mismatch_ratio:.3f}")
print(f"Flux with reflecting contacts = {q_ideal*mismatch_ratio*1e-4:.0f} W/cm2")
print(f"Electron-phonon coupling = {coupling:.0e} W/(m3 K5)")
print(f"Contact metal thickness = {metal_thickness*1e9:.0f} nm")
print(f"Phonons of hot contact = {hot_ph:.2f} K")
print(f"Phonons of cold contact = {cold_ph:.2f} K")
print(f"Flux ratio, electron-phonon lag = {q_contact/q_ideal:.3f}")
print(f"Flux ratio, elastic anisotropy = {sigma_aniso/sigma:.3f}")
print(f"Flux ratio, transverse dispersion = {dispersion_ratio:.4f}")
print(f"Al vacancies = {vacancies*1e-6:.0e} cm-3")
print(f"Dislocations = {dislocations*1e-4:.0e} cm-2")
print(f"Path, vacancies alone = {v_trans/rate_vacancy*1e6:.0f} um")
print(f"Path, dislocations alone = {v_trans/rate_dislocation*1e6:.0f} um")
print(f"Path, phonon-phonon alone = {v_trans/rate_phonon*1e6:.0f} um")
print(f"Combined mean free path = {path*1e6:.0f} um")
print(f"Thickness / mean free path = {thickness/path:.4f}")
print(f"Flux ratio, scattering = {scatter_ratio:.4f}")
print(f"Longitudinal wavelength at T2 = {wavelength*1e9:.1f} nm")
print(f"Wavelength / thickness = {wavelength/thickness:.3f}")
print("verified")
```

Running it gives:

```
Hot wall T1 = 10.0 K
Cold wall T2 = 4.0 K
Film thickness = 500 nm
Longitudinal speed (rough) = 11000 m/s
Transverse speed (rough) = 6000 m/s
Mass density (rough) = 3.26 g/cm3
Cutoff temperature, longitudinal = 944 K
Cutoff temperature, transverse = 515 K
Sum of 1/v^2 = 6.3820e-08 s2/m2
Flux constant sigma = 0.01626 W/(cm2 K4)
One-way flux from hot wall = 162.62 W/cm2
One-way flux from cold wall = 4.16 W/cm2
Net flux q = 158.5 W/cm2
Net flux q, converted = 1.585 uW/um2
Interior temperature Teq = 8.462 K
Plain mean of wall temperatures = 7.0 K
Jump at hot wall = 1.538 K
Jump at cold wall = 4.462 K
Apparent conductivity qL/(T1-T2) = 0.1320 W/(m K)
Mode sum / formula, spacing 0.30 = 0.99622
Mode sum / formula, spacing 0.15 = 0.99905
Simulated Teq in four layers = 8.45, 8.47, 8.43, 8.47 K
Full Debye flux / T^4 law at 300 K = 0.168
Walls 300 and 100 K: full Debye Teq = 219.6 K
Walls 300 and 100 K: quartic mean = 253.0 K
Neglected effects, rough sizes:
Metal contact speeds = 6000, 3000 m/s
Contact absorptivity = 0.797
Flux ratio, reflecting contacts = 0.662
Flux with reflecting contacts = 105 W/cm2
Electron-phonon coupling = 1e+09 W/(m3 K5)
Contact metal thickness = 1000 nm
Phonons of hot contact = 9.97 K
Phonons of cold contact = 4.80 K
Flux ratio, electron-phonon lag = 0.959
Flux ratio, elastic anisotropy = 0.946
Flux ratio, transverse dispersion = 1.0060
Al vacancies = 3e+18 cm-3
Dislocations = 1e+10 cm-2
Path, vacancies alone = 1978 um
Path, dislocations alone = 124 um
Path, phonon-phonon alone = 111 um
Combined mean free path = 57 um
Thickness / mean free path = 0.0088
Flux ratio, scattering = 0.9915
Longitudinal wavelength at T2 = 34.4 nm
Wavelength / thickness = 0.069
verified
```
